Logit shift of alloy composition by unequal prereaction losses

Two group-III precursors A and B supply an alloy film. If fractions η_A and η_B of their metal atoms reach the solid, the supplied fraction x₀ and the solid fraction x of metal A obey

  ln[x/(1 − x)] = ln[x₀/(1 − x₀)] + ln(η_A/η_B).

If η_A/η_B does not change with x₀ and is close to 1, the absolute composition error |x − x₀| is greatest near x = 1/2. Both conditions, and the word "absolute", matter: sections 6 and 7 show that the maximum lies elsewhere for the relative error and can lie elsewhere for losses that depend on the supply.

1. Quantities and premises

For AlGaN, A is Al from trimethylaluminium (TMAl) and B is Ga from triethylgallium (TEGa). The solid is written AlₓGa₁₋ₓN, so x is the Al fraction of the group-III atoms.

F_A and F_B are the supplied flows of metal atoms, in moles of atoms per time. A dimer with two metal atoms therefore counts twice. The supplied fraction is

  x₀ = F_A/(F_A + F_B), with 0 < x₀ < 1.

The efficiency η_j is the number of atoms of metal j that stay in the film, divided by the number supplied in the same time. Atoms that desorb again are not counted as incorporated. An adduct that later delivers its metal atom to the film causes no loss; an adduct whose metal atom leaves in a particle or ends on a wall does.

The premises are:

(P1) Growth is steady, and x is the average over the film area and the time for which the atoms are counted.
(P2) The film contains no group-III metal other than A and B, and both come from these two precursors alone.
(P3) 0 < η_A ≤ 1 and 0 < η_B ≤ 1.
(P4) The ratio r = η_A/η_B is the same for every x₀ under comparison.

The logit relation needs P1 to P3. Statements about where the error is greatest need P4 as well, except in section 7, where P4 is replaced.

2. The logit relation

By the definition of the efficiencies, the film takes up η_A F_A atoms of A and η_B F_B atoms of B per time. By P2 these are all its group-III atoms, so

  x = η_A F_A/(η_A F_A + η_B F_B)
  1 − x = η_B F_B/(η_A F_A + η_B F_B).

Dividing the first line by the second removes the common denominator:

  x/(1 − x) = (η_A/η_B)(F_A/F_B).

The definition of x₀ gives F_A/F_B = x₀/(1 − x₀) in the same way. Hence

  x/(1 − x) = r x₀/(1 − x₀).  (1)

All factors are positive, so the logarithm may be taken. With logit(u) = ln[u/(1 − u)] and δ = ln r,

  logit(x) = logit(x₀) + δ.  (2)

This is the stated relation. It holds for losses of any size. A loss that multiplies both efficiencies by the same factor leaves r, and with it x, unchanged; it lowers the total uptake η_A F_A + η_B F_B by that factor.

3. How prereactions enter the shift

Let a gas parcel travel from the inlet to the growth zone in a time τ. Let n_j be the density of metal j that can still reach the film, in a parcel of constant volume. Suppose that the prereaction removes it irreversibly at a rate proportional to n_j:

  dn_j/dt = −k_j(t) n_j.

The coefficient k_j contains the ammonia density and the temperature along the path. Both are taken to be the same for every x₀. Dividing by n_j and integrating from 0 to τ gives the surviving fraction

  s_j = n_j(τ)/n_j(0) = exp(−K_j), with K_j = ∫₀^τ k_j(t) dt.

Of the survivors, let a fraction c_j enter the film. The two stages follow one another, so their fractions multiply: η_j = c_j exp(−K_j). Therefore

  δ = ln(c_A/c_B) − (K_A − K_B).  (3)

Successive stages add in δ. If c_A = c_B, the shift is δ = K_B − K_A, and the metal with the larger integrated loss is depleted in the solid. If c_A/c_B is also independent of x₀, this model satisfies P4.

4. The composition error for small shifts

Define the error Δ = x − x₀. Solving (1) for x gives

  x = r x₀/(1 − x₀ + r x₀).

Subtracting x₀ and collecting terms over the common denominator gives

  Δ = [r x₀ − x₀(1 − x₀) − r x₀²]/(1 − x₀ + r x₀)
   = (r − 1) x₀(1 − x₀)/(1 − x₀ + r x₀).  (4)

The denominator is positive, so Δ has the sign of r − 1 at every composition.

For the small-shift form, write the inverse of the logit as

  L(y) = 1/(1 + e^(−y)).

Then x₀ = L(y₀) with y₀ = logit(x₀), and x = L(y₀ + δ) by (2). Differentiation gives

  L′ = e^(−y)/(1 + e^(−y))² = L(1 − L)
  L″ = L′(1 − 2L) = L(1 − L)(1 − 2L).

Taylor's theorem with the Lagrange remainder then states

  Δ = x₀(1 − x₀)δ + (δ²/2) L″(ξ)

for some ξ between y₀ and y₀ + δ. To bound the remainder, set w = 1 − 2L. Then L(1 − L) = (1 − w²)/4 and L″ = w(1 − w²)/4, with −1 < w < 1. The derivative with respect to w vanishes at w² = 1/3, where |L″| = 1/(6√3). Since L″ tends to zero at both ends of the interval, this is its greatest magnitude. Hence, for every x₀,

  |Δ − x₀(1 − x₀)δ| ≤ δ²/(12√3).  (5)

To first order in δ the error is thus

  Δ ≈ x₀(1 − x₀)δ.  (6)

The factor x₀(1 − x₀) = 1/4 − (x₀ − 1/2)² is greatest at x₀ = 1/2, where it equals 1/4. The greatest first-order error is therefore |δ|/4.

If both losses λ_j = 1 − η_j are small, the expansion of the logarithm gives

  δ = ln(1 − λ_A) − ln(1 − λ_B)
   = λ_B − λ_A + (λ_B² − λ_A²)/2 + …

and (6) becomes Δ ≈ −x₀(1 − x₀)(λ_A − λ_B). The first-order error depends on the difference of the losses. Result (6) itself requires a small |δ| and does not require small individual losses.

5. The place and size of the maximum for any shift

The maximum can be found without expanding in δ. Keep δ ≠ 0 fixed, as P4 allows, and vary y₀ in

  Δ(y₀) = L(y₀ + δ) − L(y₀).

A stationary point requires L′(y₀ + δ) = L′(y₀). Multiplying the numerator and denominator of L′ by e^y gives

  L′(y) = 1/(e^(y/2) + e^(−y/2))² = 1/[4 cosh²(y/2)].

This function is even and falls strictly as |y| grows. Equal values of L′ therefore require |y₀ + δ| = |y₀|. Since δ ≠ 0, the two arguments must be opposite:

  y₀ + δ = −y₀, hence y₀ = −δ/2.

There is one stationary point. Δ keeps the sign of δ and tends to zero for y₀ → ±∞, so |Δ| has its maximum there. The supplied and solid fractions at the maximum are

  x₀* = 1/(1 + e^(δ/2))
  x* = 1/(1 + e^(−δ/2)).  (7)

Their sum is 1, so they lie at equal distances on opposite sides of 1/2. Expanding (7) gives x₀* = 1/2 − δ/8 and x* = 1/2 + δ/8 to first order. This is the precise meaning of "near x = 1/2".

The error at this point is

  Δ* = L(δ/2) − L(−δ/2)
   = (1 − e^(−δ/2))/(1 + e^(−δ/2))
   = tanh(δ/4).  (8)

For small δ, equation (8) returns δ/4, in agreement with (6). For r < 1 the metal A is depleted, and the greatest error occurs at a supplied fraction above 1/2 and a solid fraction below 1/2.

6. The relative error has a different maximum

Dividing the solution for x by x₀ gives

  x/x₀ = r/[1 + (r − 1)x₀].

Its derivative with respect to x₀ is −r(r − 1)/[1 + (r − 1)x₀]², which has one sign for all x₀. The ratio x/x₀ therefore runs monotonically from r at x₀ → 0 to 1 at x₀ → 1. The relative error |Δ|/x₀ is largest in the dilute limit of A, where it approaches |r − 1|.

The same argument for B uses (1 − x)/(1 − x₀) = 1/[1 + (r − 1)x₀]. This ratio runs from 1 at x₀ → 0 to 1/r at x₀ → 1, so the relative error of the B fraction is largest where B is dilute. A tolerance on x and a tolerance on x/x₀ are thus most demanding at different compositions.

7. When the loss depends on the supply

P4 can fail if the lost fraction of A grows with the amount of A. Consider a model in which two A-containing species must meet for the metal to be lost:

  dn_A/dt = −k n_A².

Let k be constant, let B suffer no prereaction loss, and let the survivors of both metals have equal capture fractions. Separating the variables and integrating over the transit time gives

  1/n_A(τ) − 1/n_A(0) = kτ
  r = n_A(τ)/n_A(0) = 1/[1 + k n_A(0) τ].

Keep the total inlet metal density n_tot fixed, so that n_A(0) = x₀ n_tot. With κ = k n_tot τ this becomes r = 1/(1 + κx₀). Relation (1) still holds at each x₀, and it gives

  x = x₀/[1 + κx₀(1 − x₀)]
  Δ = −κx₀²(1 − x₀)/[1 + κx₀(1 − x₀)].  (9)

The denominator of Δ lies between 1 and 1 + κ/4. As κ → 0, the function Δ/κ therefore tends uniformly to −x₀²(1 − x₀). The derivative of x₀²(1 − x₀) is x₀(2 − 3x₀), so the magnitude of this limit has its one maximum at x₀ = 2/3. The greatest absolute error thus moves to x₀ = 2/3 in the limit of small loss, and not to 1/2. The logit relation survives this supply-dependent loss; the rule about the middle of the composition range does not.

8. Using the relation to set flows

Under P4, one layer of known composition fixes the shift:

  δ = logit(x) − logit(x₀).

If x₀ is known exactly and x carries a small uncertainty σ, the first-order uncertainty of δ is σ/[x(1 − x)], because the derivative of logit(x) is 1/[x(1 − x)]. For a fixed σ it is smallest at x = 1/2. A layer near the middle of the range therefore determines δ best.

To reach a target x_t, equation (1) requires

  F_A/F_B = (1/r) x_t/(1 − x_t).  (10)

Without unequal losses the required ratio would be x_t/(1 − x_t). At fixed F_B, the correction therefore multiplies F_A by 1/r, whatever the target.

9. Numerical illustration: AlGaN from TMAl and TEGa

The flows are set to F_Al = 3 × 10⁻⁷ mol/s and F_Ga = 7 × 10⁻⁷ mol/s, counted as metal atoms. The supplied Al fraction is x₀ = 0.300.

The loss model of section 3 is used with assumed integrated loss coefficients K_Al = 0.2 and K_Ga = 0.05, and an assumed common capture fraction c = 0.3. The results below belong to this model.

Step 1, efficiencies. The surviving fractions are exp(−K_Al) = 0.819 and exp(−K_Ga) = 0.951. Multiplication by c gives η_Al = 0.246 and η_Ga = 0.285.

Step 2, shift. The ratio is r = 0.8607, and δ = K_Ga − K_Al = −0.150. The capture fraction has cancelled.

Step 3, composition. Equation (1) gives x/(1 − x) = 0.3689, hence x = 0.2695. The error is Δ = -0.0305. The first-order formula (6) gives -0.0315. The two differ in magnitude by 9.73 × 10⁻⁴, which is within the bound 0.00108 from (5).

Step 4, other compositions. With the same r, the model gives:

x₀ | x | Δ | first-order Δ
0.1 | 0.0873 | -0.0127 | -0.0135
0.3 | 0.2695 | -0.0305 | -0.0315
0.5 | 0.4626 | -0.0374 | -0.0375
0.7 | 0.6676 | -0.0324 | -0.0315
0.9 | 0.8857 | -0.0143 | -0.0135

The middle row has the largest absolute error of the five. By (7) and (8), the maximum over all compositions lies at x₀* = 0.5187 and x* = 0.4813, with Δ* = -0.0375.

Step 5, correction. To obtain a solid Al fraction of 0.300 at the same TEGa flow, equation (10) asks for F_Al = 3.49 × 10⁻⁷ mol/s. This is the original TMAl flow multiplied by 1/r = 1.162, with K_Al and K_Ga unchanged by the new flow, as the first-order loss model assumes.